Peak temperature of an end-cooled filament: uniform versus midplane heating

**Problem**

A conducting filament in a resistive memory cell joins two metal electrodes through an insulating oxide. Current heats the filament, and the electrodes carry the heat away. If the filament is continuous and homogeneous, the heat is released evenly along it. If a thin resistive gap has opened halfway, most of the voltage drops there, and the simplest assumption is that the heat is released there too.

Model the filament as a straight rod of length L, cross-section A and constant thermal conductivity k. Both ends are held at temperature T0, no heat leaves through the side wall, and the state is steady. Temperature depends on the axial coordinate x alone, with 0 ≤ x ≤ L. The total heating power P is the same in two cases:

(a) P is released uniformly along the filament;
(b) P is released in the plane x = L/2.

Find the peak temperature rise above T0 in each case, and their ratio. Evaluate both rises for L = 10 nm, radius a = 3 nm, k = 5 W/(m K), T0 = 300 K and P = 20 µW. Then examine how far the ratio can be trusted for a memory cell with these dimensions.

The power is held fixed, not the current or the voltage. In the example, the continuous filament carries 0.2 mA at 0.1 V and the filament with a gap carries 0.05 mA at 0.4 V. Both products are 20 µW.

**A first estimate by scaling**

The rise can depend only on P, L, k and A. In one-dimensional conduction k and A enter as the product kA, and the combination with the dimension of temperature is

PL/(kA).

The cross-section is A = πa² = 28.27 nm², so the end-to-end thermal resistance L/(kA) is 70.74 K/µW. Multiplied by 20 µW, this gives about 1400 K. Such an estimate cannot distinguish (a) from (b), since it does not contain the place where heat is released.

Two facts improve it. Heat leaves through two ends, so each half of the filament handles P/2. And heat released at a distance d from the nearer end has to cross only that distance. This suggests

ΔT ≈ (P/2) d_mean/(kA),

where d_mean is the mean distance from the point of release to the nearer end. In case (b), d_mean = L/2. In case (a) the distances are spread evenly between 0 and L/2, so d_mean = L/4. With P/2 = 10 µW,

(a) ΔT ≈ 10 µW × 70.74 K/µW × 1/4 ≈ 177 K,
(b) ΔT ≈ 10 µW × 70.74 K/µW × 1/2 ≈ 354 K.

The use of a mean distance is so far only plausible. The exact solution must decide whether it is right.

**Exact solution: uniform heating**

Let θ(x) = T(x) − T0 be the temperature rise and J(x) the heat current in the direction of increasing x. Fourier's law reads

J = −kA dθ/dx.

Let p(x) be the heating power per unit length. In the steady state, the heat leaving a slice of thickness dx exceeds the heat entering it by what is released inside, so J(x + dx) − J(x) = p dx, or

dJ/dx = p, and hence −kA d²θ/dx² = p.

The ends give θ(0) = θ(L) = 0. For uniform heating p = P/L, and two integrations yield

θ = −Px²/(2kAL) + C₁x + C₂.

The condition θ(0) = 0 gives C₂ = 0. The condition θ(L) = 0 gives C₁L = PL/(2kA), so C₁ = P/(2kA). Therefore

θ_a(x) = P x(L − x)/(2kAL).

The derivative is proportional to L − 2x and vanishes at x = L/2. The second derivative is negative, so this is the maximum:

ΔT_a = P (L/2)(L/2)/(2kAL) = PL/(8kA).

**Exact solution: a heated plane**

It is useful to place the heated plane at a general position x₀ first. Away from it p = 0, so θ is a straight line on each side, falling from a common value θ₀ at the plane to zero at the ends. Let J₁ and J₂ be the magnitudes of the heat currents to the left and right. Then

θ₀ = J₁x₀/(kA) = J₂(L − x₀)/(kA), with J₁ + J₂ = P.

The first relation gives J₂ = J₁x₀/(L − x₀). Insertion in the sum gives J₁L/(L − x₀) = P, so J₁ = P(L − x₀)/L and

θ₀ = P x₀(L − x₀)/(kAL).

For x₀ = L/2 this becomes

ΔT_b = PL/(4kA).

The ratio follows:

ΔT_b/ΔT_a = [PL/(4kA)]/[PL/(8kA)] = 2.

Within the model the factor is independent of P, L, k and A. It applies to the rise, not to the absolute temperature. In the example the rises are 177 K and 354 K, and the peak temperatures are 477 K and 654 K.

The position of the plane matters. Concentrated heating gives the same peak as uniform heating when x₀(L − x₀) = L²/8. The root nearer the left end is x₀ = (L/2)(1 − 1/√2) ≈ 0.146 L, or about 1.5 nm here. A heated plane closer to an electrode than this produces a lower peak than uniform heating does.

**Comparison of the two**

The bare combination PL/(kA) is too large by factors of 8 and 4. The improved estimate agrees with both exact peaks, and the reason can be derived. For any heating that is symmetric about the middle, no heat crosses x = L/2. The heat current towards the left end at position x is then everything released between x and L/2:

|J(x)| = ∫ₓ^{L/2} p(x′) dx′.

The midpoint rise is the sum of the temperature drops from the middle to the end,

θ(L/2) = (1/kA) ∫₀^{L/2} |J(x)| dx.

In this double integral, heat released at x′ is counted for every x between 0 and x′, which is a length x′. Exchanging the order of integration therefore gives

θ(L/2) = (1/kA) ∫₀^{L/2} x′ p(x′) dx′ = (P/2) d_mean/(kA),

because the left half releases P/2 in total. The estimate is thus exact for the midpoint rise under symmetric heating and constant k.

Physically, both cases send P/2 through each electrode, so the temperature gradients at the ends are equal. With midplane heating the full P/2 flows through the whole half-length. With uniform heating the current grows linearly from zero at the middle to P/2 at the end, and its average is P/4. Half the average current through the same resistance gives half the temperature drop. At a quarter of the length the difference is smaller: the rises there are 133 K for (a) and 177 K for (b).

The profile in case (b) is a triangle, so its average is half its peak, PL/(8kA). This equals the peak in case (a), 177 K. The equality is an instance of reciprocity. A plane source P at x₀ < L/2 raises the midpoint by

θ₀ (L/2)/(L − x₀) = P x₀/(2kA),

which is also the rise at x₀ produced by a source P at the midpoint. Uniform heating is an even superposition of plane sources, so its midpoint rise is the average of the triangular profile.

**When the conductivity depends on temperature**

Let k₀ be the conductivity at T0, and define

U(T) = (1/k₀) ∫_{T0}^{T} k(T′) dT′.

Then k dT/dx = k₀ dU/dx, so U obeys the constant-k equation with k₀ in place of k, and it vanishes at the ends. Its peak is therefore the constant-k rise, called Θ here: 176.8 K in case (a) and 353.7 K in case (b). It is U that doubles.

In a metal where electrons carry the heat and the electrical conductivity does not change with temperature, the Wiedemann–Franz law gives k = k₀T/T0. Then U = (T² − T0²)/(2T0), and setting this equal to Θ gives

T_peak = √(T0² + 2T0Θ).

For (a), √(90 000 + 600 × 176.8) K = 443 K, a rise of 143 K. For (b), √(90 000 + 600 × 353.7) K = 550 K, a rise of 250 K. The ratio is 1.75. It lies below 2 because the hotter filament also conducts better.

**Heat loss into the oxide**

Suppose the filament is surrounded by a wide oxide layer of conductivity k_ox = 1 W/(m K), with both electrode planes at T0 and no thermal resistance at the side wall. Temperature now depends on the radius r as well. Expand the ideal solution in sines that vanish at the electrodes:

θ(x) = Σ θₙ sin(κₙx), κₙ = nπ/L.

Inside the filament, the equation with the given heating is still satisfied if a source-free solution is subtracted. In the oxide there is no heating, and the rise must decay outwards. With the modified Bessel functions I₀ and K₀,

inside: Σ [θₙ − bₙ I₀(κₙr)] sin(κₙx),
outside: Σ cₙ K₀(κₙr) sin(κₙx).

At r = a the temperature and the radial heat flux are continuous. Since I₀′ = I₁ and K₀′ = −K₁, with all functions taken at κₙa,

θₙ − bₙI₀ = cₙK₀, k bₙI₁ = k_ox cₙK₁.

The second equation gives cₙ = (k/k_ox) bₙI₁/K₁. Inserted in the first, it gives

bₙ = θₙ/Dₙ, Dₙ = I₀ + (k/k_ox) I₁K₀/K₁.

On the axis I₀(0) = 1, so the midpoint rise is lowered by Σ θₙ sin(nπ/2)/Dₙ.

The coefficients follow from kAκₙ²θₙ = pₙ, where pₙ = (2/L) ∫₀^L p sin(κₙx) dx. Only odd n contribute. Uniform heating has pₙ = 4P/(nπL), and midplane heating has pₙ = (2P/L) sin(nπ/2). Hence

(a) θₙ = 4PL/(n³π³kA),
(b) θₙ = 2PL sin(nπ/2)/(n²π²kA).

The sums give peaks of 117 K for (a) and 258 K for (b), with a ratio of 2.20. A separate two-dimensional finite-volume calculation agreed with each peak to within 0.5 %. Side loss lowers both temperatures but raises the ratio. The fundamental mode, n = 1, supplies 32/π³ of the ideal peak in (a), slightly more than all of it, but only 8/π² in (b), about four fifths. The rest of peak (b) comes from shorter waves. These lose a smaller fraction to the oxide, because Dₙ grows with n. Perfect contact at the side wall gives the largest possible loss for this oxide. A boundary conductance of 0.3 GW/(m² K) between filament and oxide raises the peaks to about 145 K and 304 K and lowers the ratio to 2.09.

**Ends that are not cold**

Each end passes Q = P/2 = 10 µW. Take a rough metal–metal interface conductance h = 5 GW/(m² K). The temperature step is

Q/(hA) = 71 K.

Heat must also spread into the electrode, taken as a half-space of conductivity k_e = 50 W/(m K), a rough value for a thin tungsten film. A point source Q′ on its otherwise insulated surface sends heat through hemispheres of area 2πr², which gives a rise Q′/(2πk_e r). For a uniform flux q = Q/(πa²) over the contact disc, integrate in polar coordinates about the observation point. The area element r dr dφ cancels the 1/r, leaving

rise = (q/2πk_e) ∫₀^{2π} ℓ(φ) dφ,

where ℓ(φ) is the distance to the edge in direction φ. At the centre ℓ = a, and the rise is qa/k_e = Q/(πk_e a) = 21 K. At any other point, two opposite distances add up to a chord, which is at most 2a, so the rise is no larger. Within Fourier's law and for this uniform flux, the central value is therefore an upper estimate for the contact face.

Both cases send the same heat through each end, so the same 92 K is added to both peaks. They become 269 K and 446 K. Their difference is unchanged, but the ratio falls to 1.66. These figures use the upper estimate of 21 K. The mean over the contact disc is about 18 K, which gives 266 K, 442 K and a ratio of 1.67. The result depends strongly on the rough inputs: with k_e = 10 W/(m K) the ratio is about 1.5, and with h = 1 GW/(m² K) about 1.3.

**A gap that is not a plane**

Let the heat be released evenly in a central gap of width w and conductivity k_g. Each outer part has length (L − w)/2 and carries P/2. The gap itself is a uniformly heated rod of length w. Adding the two drops gives

ΔT = P(L − w)/(4kA) + Pw/(8k_gA).

If k_g = k, division by PL/(8kA) gives a ratio of 2 − w/L. It goes from 2 for a plane to 1 when the heated region fills the filament. For w = 1 nm it is 1.90.

An electrically resistive gap is likely to conduct heat poorly as well. With k_g = 1 W/(m K), the two terms are 318 K and 88 K. The peak is 407 K and the ratio is 2.30.

Some heat is also released outside the gap. The continuous filament has a resistance of 0.1 V/0.2 mA = 500 Ω. At 0.05 mA this resistance dissipates 1.25 µW, a fraction f = 6.25 % of the total. By superposition,

ΔT = (1 − f)PL/(4kA) + f PL/(8kA) = (1 − f/2)PL/(4kA),

which is 343 K, with a ratio of 1.94.

**The model beside a memory cell**

The dimensions and the power are rough values for a metallic, hafnium-rich filament in an HfO₂ cell. The resistance of 500 Ω was chosen to be consistent with k; in a real cell it can be several kΩ. The gap takes 0.375 V at 0.05 mA, a resistance of 7.5 kΩ. Across 1 nm this is a field of nearly 4 MV/cm, of the order of the breakdown field of HfO₂. The current is also well above what direct tunnelling through 1 nm of intact oxide would carry, so the gap here stands for an oxygen-deficient or thinner region. The electrical conductivity is σ = L/(RA) = 7.1 × 10⁵ S/m, with R = 500 Ω, and the Wiedemann–Franz law with Lorenz number 2.44 × 10⁻⁸ W Ω/K² gives an electronic thermal conductivity of 5.2 W/(m K) at 300 K. A more resistive filament would conduct less heat through its electrons, and side loss would then matter more: with k = 1 W/(m K) it alone would raise the ratio above 2.5. For heating centred halfway and the values used in the example, the corrections above, taken one at a time, move the ratio between 1.66 and 2.30. The largest downward shift among them comes from warm ends and the largest upward shift from a poorly conducting gap. A gap away from the middle also lowers the ratio: in the ideal model it falls to 1 when the heated plane is about 1.5 nm from an electrode. Even a central gap need not be heated centrally. When electrons tunnel through it, much of the heat can be released in the filament on either side instead of in the gap itself. Heat released nearer the ends has a shorter way out, so this lowers the ideal ratio as well. In the limit where the heat spreads evenly over the whole filament, the ratio falls to 1. The combined effect of all these corrections has not been calculated, so the factor of 2 is a property of the ideal model, not a prediction for the cell.

Two further conditions concern the equations themselves. Fourier's law needs an electron mean free path λ that is short compared with the distances over which temperature varies. For free electrons σ = ne²λ/(ħk_F), with k_F = (3π²n)^{1/3}. A rough carrier density n = 5 × 10²⁸ m⁻³ gives λ ≈ 0.7 nm. This is short compared with the half-length of 5 nm. It is, however, the path between collisions that change the momentum. Electrons that gain about 0.4 eV at the gap lose this energy over a longer distance, about 5 nm by a rough free-electron estimate. That is comparable with the half-length, so a heat source confined to the gap is not assured. Heating that decays exponentially over 5 nm on either side of the middle would give an ideal ratio near 1.2. The value of λ does not apply to a poorly conducting gap, where lattice vibrations can carry much of the heat. Their mean free path need not be short compared with 1 nm, so the calculation for the gap is only indicative. In the electrode the thermal conductivity is ten times larger. With the Wiedemann–Franz law and the same carrier density, λ is then also about ten times larger, roughly 6 nm. This exceeds the contact radius of 3 nm, so the spreading rise of 21 K is only indicative too.

The steady state needs heating that lasts long enough. With a heat capacity per volume c, a decaying profile sin(πx/L) obeys c ∂θ/∂t = k ∂²θ/∂x² and decays at the rate π²k/(cL²). For c = 2 MJ/(m³ K) the relaxation time cL²/(π²k) is about 4 ps. This assumes that the electrons, which carry the heat, and the lattice, which stores nearly all of it, share one temperature. A finite electron–lattice coupling G adds roughly c/G, giving about 6 to 24 ps for G between 10¹⁸ and 10¹⁷ W/(m³ K). For the ideal filament, the steady result applies to pulses much longer than this. Heating of the surrounding oxide and electrodes can take longer and is not included in that time.

Table of computed values

```
Filament length: 10 nm
Filament radius: 3 nm
Cross-section: 28.27 nm^2
Filament thermal conductivity: 5 W/(m K)
End temperature: 300 K
Voltage, uniform case: 0.1 V
Current, uniform case: 0.2 mA
Voltage, gap case: 0.4 V
Current, gap case: 0.05 mA
Total power in each case: 20 uW
End-to-end thermal resistance: 70.74 K/uW
Peak rise, uniform: 176.8 K
Peak rise, midplane: 353.7 K
Peak temperature, uniform: 476.8 K
Peak temperature, midplane: 653.7 K
Quarter-point rise, uniform: 132.6 K
Quarter-point rise, midplane: 176.8 K
Network: average rise, midplane: 176.8 K
Network: ratio of peak rises: 2
k proportional to T: uniform rise: 142.8 K
k proportional to T: midplane rise: 249.7 K
k proportional to T: ratio: 1.748
Oxide thermal conductivity: 1 W/(m K)
Side loss: uniform rise: 117.2 K
Side loss: midplane rise: 257.7 K
Side loss: ratio: 2.198
Electrode thermal conductivity: 50 W/(m K)
Interface conductance: 5 GW/(m^2 K)
Interface rise at each end: 70.74 K
Spreading rise at each end: 21.22 K
Warm ends: uniform rise: 268.8 K
Warm ends: midplane rise: 445.6 K
Warm ends: ratio: 1.658
Gap width: 1 nm
Gap thermal conductivity: 1 W/(m K)
Finite gap, filament k: peak rise: 336 K
Finite gap, filament k: ratio: 1.9
Finite gap, low k: peak rise: 406.7 K
Finite gap, low k: ratio: 2.3
Filament electrical resistance: 500 ohm
Power left along filament: 6.25 %
Mixed heating: peak rise: 342.6 K
Mixed heating: ratio: 1.938
Electrical conductivity: 7.074e+05 S/m
Lorenz number: 2.443e-08 W ohm/K^2
Wiedemann-Franz conductivity: 5.184 W/(m K)
Assumed carrier density: 5e+28 m^-3
Electron mean free path: 0.6624 nm
Assumed heat capacity: 2 MJ/(m^3 K)
Thermal relaxation time: 4.053 ps
```
